**Biaxially strained valence edges with spin-orbit coupling**

The program tests the light-hole edge $F(S)=\tfrac12\left(-S-\Delta+\sqrt{\Delta^2-2\Delta S+9S^2}\right)$, where $S=b(\varepsilon_\parallel-\varepsilon_\perp)$, $b$ is the tetragonal deformation potential and $\Delta$ is the split-off energy. Energies are measured from the $J=3/2$ edge after the hydrostatic shift. It asserts that all three edges agree with diagonalization of a six-band matrix built from angular momentum operators, and that projection on $J=3/2$ gives the linear levels $\pm S$. Further assertions cover the series coefficients, the convergence radius, the turning point, the large-strain limits, the orbital weight, the mass along $z$, the elastic relaxation and the WKB exponent. The radius estimated from finite orders is $0.340\,\Delta$, against the analytic $\Delta/3$. For silicon with rough typical parameters, 1% tension puts the edge at 63 meV, where the linear rule gives 37 meV. With WKB exponentials, a fixed prefactor and the same Fermi depth for both rules, the corresponding ratio of contact resistivities, linear to full, is 1.22 in the simple barrier model and between 1.18 and 1.25 when image force and degeneracy are included separately or together. These ratios overstate the effect, because the WKB exponents are small. Solving the one-dimensional wave equation instead, for metal Fermi energies from 2 to 10 eV, gives about 1.10 to 1.16 for the simple barrier and only about 1.06 to 1.08 with both corrections.

## Verification by program

```python
# Result under test: biaxially strained (001) valence edges at k = 0,
#   E_HH = S,  E_LH = F(S) = (-S - D + R)/2,  E_SO = (-S - D - R)/2,
#   R = sqrt(D^2 - 2 D S + 9 S^2),  S = b (e_par - e_perp).
# D: split-off energy; b: tetragonal deformation potential (eV);
# e_par, e_perp: strain in the plane and along its normal z.
# Zero of energy: J = 3/2 edge including the hydrostatic shift.
# g1, g2, g3: Luttinger parameters. Energies in eV, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
L = -1j * levi                      # orbital momentum in basis X, Y, Z
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_dot_sigma = sum(np.kron(L[i], pauli[i]) for i in range(3))


def spin_orbit(D):
    return D / 3 * (L_dot_sigma - np.eye(6))


def strain_matrix(e_par, e_perp, b):
    orbital = sum(-3 * b * e * (L[i] @ L[i] - 2 * np.eye(3) / 3)
                  for i, e in enumerate((e_par, e_par, e_perp)))
    return np.kron(orbital, np.eye(2))


def six_band(S, D):
    return spin_orbit(D) + strain_matrix(0.3, -0.7, S)


def lh_numeric(S, D):
    """Light-hole edge from diagonalization; S may be complex."""
    ev = np.linalg.eigvals(six_band(S, D))
    others = ev[np.argsort(abs(ev - S))[2:]]
    return others[np.argmax(others.real)]


def root(S, D):
    return np.sqrt(D**2 - 2 * D * S + 9 * S**2)


def F(S, D):
    return (-S - D + root(S, D)) / 2


def slope(S, D):
    return (-1 + (9 * S - D) / root(S, D)) / 2


# --- strained edges, block elements and the J = 3/2 projection
for S in np.linspace(-8, 8, 41):
    formula = np.repeat([S, F(S, 1), (-S - 1 - root(S, 1)) / 2], 2)
    assert np.allclose(np.linalg.eigvalsh(six_band(S, 1)), np.sort(formula),
                       atol=1e-11)
# component order: X up, X down, Y up, Y down, Z up, Z down
heavy = np.array([-1, 0, -1j, 0, 0, 0]) / np.sqrt(2)
light = np.array([0, -1, 0, -1j, 2, 0]) / np.sqrt(6)
split = np.array([0, 1, 0, 1j, 1, 0]) / np.sqrt(3)
assert np.allclose(spin_orbit(1) @ heavy, 0)
assert np.allclose(spin_orbit(1) @ light, 0)
assert np.allclose(spin_orbit(1) @ split, -split)
V = strain_matrix(0.3, -0.7, 0.6)
assert np.allclose(V @ heavy, 0.6 * heavy)
assert np.isclose(light.conj() @ V @ light, -0.6)
assert np.isclose(split.conj() @ V @ split, 0)
assert np.isclose(light.conj() @ V @ split, -np.sqrt(2) * 0.6)
so_levels, so_vectors = np.linalg.eigh(spin_orbit(1))
quartet = so_vectors[:, so_levels > -0.5]
assert np.allclose(np.linalg.eigvalsh(quartet.conj().T @ V @ quartet),
                   [-0.6, -0.6, 0.6, 0.6])

# --- small-strain series and its radius of convergence
h = 0.01
plus, minus = lh_numeric(h, 1).real, lh_numeric(-h, 1).real
second = (plus + minus) / (2 * h**2)
third = ((plus - minus) / 2 + h) / h**3
assert abs(second - 2) < 2e-3 and abs(third - 2) < 2e-3
samples, circle = 256, 0.25
ring = circle * np.exp(2j * np.pi * np.arange(samples) / samples)
coeff = np.fft.fft([lh_numeric(s, 1) for s in ring]) / samples
orders = np.arange(30, 51)
size = abs(coeff[orders]) / circle**orders
radius = 1 / np.max((size * orders**1.5)**(1 / orders))
# finite order leaves a few per cent in this root test
assert abs(radius - 1 / 3) < 0.02
for s0 in ((1 + 1j * np.sqrt(8)) / 9, (1 - 1j * np.sqrt(8)) / 9):
    block = np.array([[-s0, -np.sqrt(2) * s0], [-np.sqrt(2) * s0, -1]])
    pair = np.linalg.eigvals(block)
    # rounding is amplified to its square root where two roots merge
    assert abs(pair[0] - pair[1]) < 1e-6

# --- turning point, return to zero, and large-strain limits
turn = minimize_scalar(lambda s: lh_numeric(s, 1).real, bounds=(0.05, 0.5),
                       method="bounded", options={"xatol": 1e-9})
back = brentq(lambda s: lh_numeric(s, 1).real, 0.3, 0.9)
assert abs(turn.x - 2 / 9) < 1e-5 and abs(turn.fun + 1 / 9) < 1e-9
assert abs(back - 0.5) < 1e-9
saturated = 1000 - lh_numeric(1000, 1).real
assert abs(saturated - 2 / 3) < 1e-3
assert abs(lh_numeric(-1000, 1).real - (2000 - 1 / 3)) < 1e-3


def z_weight(S, D):
    vectors = np.linalg.eigh(six_band(S, D))[1]
    doublet = vectors[:, 4:6] if S < 0 else vectors[:, 2:4]
    return np.sum(abs(doublet[4:6])**2) / 2


for S in (-3, -0.8, -0.1, 0.1, 0.4, 2):
    assert abs(slope(S, 1) - (1 - 3 * z_weight(S, 1))) < 1e-10

# --- silicon, rough typical parameters
D, b = 0.044, -2.1
C11, C12 = 166.0, 64.0              # GPa
g1, g2, g3 = 4.29, 0.34, 1.45
eps_r, doping_cm3, T = 11.7, 1e20, 300.0
barrier0, remote_gap = 0.30, 3.4
q, hbar, m0 = const.e, const.hbar, const.m_e
A = hbar**2 / (2 * m0) / q * 1e18   # eV nm^2
kT = const.k * T / q
eps = eps_r * const.epsilon_0
N = doping_cm3 * 1e6
ratio = -2 * C12 / C11


def elastic_energy(z, e=1.0):
    return 0.5 * C11 * (2 * e**2 + z**2) + C12 * (e**2 + 2 * e * z)


relaxed = minimize_scalar(elastic_energy).x
assert abs(relaxed - ratio) < 1e-6


def strain_energy(e_par):
    return b * e_par * (1 - ratio)


def kp_matrix(kx, ky, kz, S):
    """Six-band matrices for arrays of wave vectors in 1/nm."""
    kvec = np.stack([kx, ky, kz], axis=-1)
    k2 = np.sum(kvec**2, axis=-1)
    orb = -6 * g3 * A * kvec[:, :, None] * kvec[:, None, :]
    for i in range(3):
        orb[:, i, i] = -A * (g1 * k2 + 2 * g2 * (3 * kvec[:, i]**2 - k2))
    full = np.einsum("nij,ab->niajb", orb, np.eye(2)).reshape(-1, 6, 6)
    return full + six_band(S, D)


def inverse_mass(S):
    return g1 - 2 * g2 * slope(S, D)


S_t, S_c = strain_energy(0.01), strain_energy(-0.01)
zero = np.zeros(2)
for S, index in ((S_t, 5), (S_c, 3)):
    levels = np.linalg.eigvalsh(kp_matrix(zero, zero, np.array([0, 0.05]), S))
    numeric = (levels[0, index] - levels[1, index]) / (A * 0.05**2)
    assert abs(numeric / inverse_mass(S) - 1) < 1e-3
decay = 0.8
evan = np.linalg.eigvals(kp_matrix(np.zeros(1), np.zeros(1),
                                  np.array([1j * decay]), S_t))[0]
t0 = A * decay**2
assert abs(max(evan.real) - (g1 * t0 + F(S_t - 2 * g2 * t0, D))) < 1e-10


def hole_filling(S, n, kmax=3.2):
    """Fermi level below the top edge, and share of top doublet."""
    line = (np.arange(n) + 0.5) * kmax / n
    kx, ky, kz = [g.ravel() for g in np.meshgrid(line, line, line)]
    levels = np.linalg.eigvalsh(kp_matrix(kx, ky, kz, S))
    weight = 8 * (kmax / n)**3 / (2 * np.pi)**3
    target = N * 1e-27

    def excess(mu):
        return weight * np.sum(expit((levels - mu) / kT)) - target
    mu = brentq(excess, -0.4, 0.4)
    share = weight * np.sum(expit((levels[:, 4:] - mu) / kT)) / target
    return max(S, F(S, D)) - mu, share


zeta, top_share = hole_filling(S_t, 24)
assert abs(zeta - hole_filling(S_t, 18)[0]) < 2e-3

# --- tunnelling through the depletion barrier
t_grid = np.linspace(0, 0.2, 20001)
u_grid = g1 * t_grid + F(S_t - 2 * g2 * t_grid, D) - F(S_t, D)


def kappa_parabolic(U):
    return np.sqrt(U / (A * inverse_mass(S_t)))


def kappa_band(U):
    return np.sqrt(np.interp(U, u_grid, t_grid) / A)


def tunnel(phi, kappa=kappa_parabolic, fermi=0.0, image=0.0, n=40000):
    """WKB exponent, depletion width (nm), barrier peak (eV)."""
    bend = phi + fermi
    width = np.sqrt(2 * eps * bend / (q * N)) * 1e9
    x = (np.arange(n) + 0.5) * width / n
    U = bend * (1 - x / width)**2 - fermi - image / x
    exponent = 2 * np.sum(kappa(np.clip(U, 0, None))) * width / n
    return exponent, width, U.max()


m_z = m0 / inverse_mass(S_t)
E00 = hbar / 2 * np.sqrt(N / (m_z * eps))
phi_exact, phi_linear = barrier0 - F(S_t, D), barrier0 + S_t
exponent, width, _ = tunnel(phi_exact)
assert abs(exponent / (phi_exact / E00) - 1) < 1e-5
image = q / (16 * np.pi * eps) * 1e9   # eV nm


def resistivity_ratio(**kw):
    return np.exp(tunnel(phi_linear, **kw)[0] - tunnel(phi_exact, **kw)[0])


def relative_error(e):
    S = strain_energy(e)
    return (F(S, D) + S) / (F(S, D) - S)


e_ten = brentq(lambda e: relative_error(e) - 0.1, 1e-5, 0.01)
unit_S = abs(strain_energy(0.01))


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Split-off energy D", f"{D*1e3:.1f}", "meV")
show("Deformation potential b", f"{b:.2f}", "eV")
show("C11, C12", f"{C11:.0f}, {C12:.0f}", "GPa")
show("Luttinger g1, g2, g3", f"{g1:.2f}, {g2:.2f}, {g3:.2f}")
show("e_perp/e_par", f"{ratio:.4f}")
show("Series coefficients of S^2/D, S^3/D^2",
     f"{second:.4f}, {third:.4f}")
show("Radius |S|/D, finite-order estimate", f"{radius:.3f}")
show("Turning point S/D, E/D", f"{turn.x:.4f}, {turn.fun:.4f}")
show("Return to zero at S/D", f"{back:.4f}")
show("Saturated HH-LH splitting / D", f"{saturated:.4f}")
print("Columns: e_par %, S, LH, linear LH, LH-HH, linear LH-HH (meV)")
for percent in (-2, -1, -0.5, -0.1, 0.1, 0.5, 1, 2):
    S = strain_energy(percent / 100)
    row = np.array([S, F(S, D), -S, F(S, D) - S, -2 * S]) * 1e3
    print(f"{percent:5.1f} " + " ".join(f"{v:8.2f}" for v in row))
show("Strain at |S| = D/3", f"{D/3/unit_S:.3f}", "%")
show("Compression at LH turning point", f"{2*D/9/unit_S:.3f}", "%")
show("Tension for 10% splitting error", f"{e_ten*100:.3f}", "%")
print("Below: 1% tension unless stated")
show("e_perp", f"{ratio:.3f}", "%")
show("|S|/D", f"{abs(S_t)/D:.3f}")
partial2 = -S_t + 2 * S_t**2 / D
partial3 = partial2 + 2 * S_t**3 / D**2
show("LH series to order 2", f"{partial2*1e3:.2f}", "meV")
show("LH series to order 3", f"{partial3*1e3:.2f}", "meV")
show("Z weight of LH, tension", f"{z_weight(S_t, D):.3f}")
show("Z weight of LH, 1% compression", f"{z_weight(S_c, D):.3f}")
show("LH m_z/m0, unstrained", f"{1/inverse_mass(0):.3f}")
show("LH m_z/m0, tension", f"{1/inverse_mass(S_t):.3f}")
show("LH m_z/m0, 1% compression", f"{1/inverse_mass(S_c):.3f}")
show("Doping", f"{doping_cm3:.1e}", "cm^-3")
show("Relative permittivity", f"{eps_r:.1f}")
show("Barrier to hydrostatic edge", f"{barrier0:.3f}", "eV")
show("Barrier, exact LH edge", f"{phi_exact:.4f}", "eV")
show("Barrier, linear LH edge", f"{phi_linear:.4f}", "eV")
show("E00", f"{E00:.4f}", "eV")
show("WKB exponent, exact edge", f"{exponent:.3f}")
show("WKB resistivity ratio linear/exact", f"{resistivity_ratio():.3f}")
show("  with band dispersion", f"{resistivity_ratio(kappa=kappa_band):.3f}")
show("  with image force", f"{resistivity_ratio(image=image):.3f}")
show("  with degeneracy", f"{resistivity_ratio(fermi=zeta):.3f}")
both = resistivity_ratio(fermi=zeta, image=image)
show("  with image force and degeneracy", f"{both:.3f}")
show("Barrier peak with image force",
     f"{tunnel(phi_exact, image=image)[2]:.4f}", "eV")
show("Depletion width", f"{width:.2f}", "nm")
show("Mean acceptor spacing", f"{N**(-1/3)*1e9:.2f}", "nm")
show("Thermal energy at 300 K", f"{kT*1e3:.2f}", "meV")
show("Fermi level below top edge", f"{zeta*1e3:.1f}", "meV")
show("Hole share of top doublet", f"{top_share:.3f}")
show("S^2/(3.4 eV), shift forbidden by parity",
     f"{S_t**2/remote_gap*1e3:.2f}", "meV")
show("LH shift for 10% larger |b|",
     f"{(F(1.1*S_t, D)-F(S_t, D))*1e3:.2f}", "meV")
print("tests ok")
```

It prints:

```
Split-off energy D: 44.0 meV
Deformation potential b: -2.10 eV
C11, C12: 166, 64 GPa
Luttinger g1, g2, g3: 4.29, 0.34, 1.45
e_perp/e_par: -0.7711
Series coefficients of S^2/D, S^3/D^2: 1.9998, 1.9990
Radius |S|/D, finite-order estimate: 0.340
Turning point S/D, E/D: 0.2222, -0.1111
Return to zero at S/D: 0.5000
Saturated HH-LH splitting / D: 0.6666
Columns: e_par %, S, LH, linear LH, LH-HH, linear LH-HH (meV)
 -2.0    74.39    47.10   -74.39   -27.29  -148.77
 -1.0    37.19    12.11   -37.19   -25.08   -74.39
 -0.5    18.60    -2.09   -18.60   -20.69   -37.19
 -0.1     3.72    -3.04    -3.72    -6.76    -7.44
  0.1    -3.72     4.29     3.72     8.01     7.44
  0.5   -18.60    28.18    18.60    46.78    37.19
  1.0   -37.19    63.04    37.19   100.23    74.39
  2.0   -74.39   135.90    74.39   210.29   148.77
Strain at |S| = D/3: 0.394 %
Compression at LH turning point: 0.263 %
Tension for 10% splitting error: 0.152 %
Below: 1% tension unless stated
e_perp: -0.771 %
|S|/D: 0.845
LH series to order 2: 100.07 meV
LH series to order 3: 46.92 meV
Z weight of LH, tension: 0.975
Z weight of LH, 1% compression: 0.040
LH m_z/m0, unstrained: 0.201
LH m_z/m0, tension: 0.179
LH m_z/m0, 1% compression: 0.271
Doping: 1.0e+20 cm^-3
Relative permittivity: 11.7
Barrier to hydrostatic edge: 0.300 eV
Barrier, exact LH edge: 0.2370 eV
Barrier, linear LH edge: 0.2628 eV
E00: 0.1284 eV
WKB exponent, exact edge: 1.845
WKB resistivity ratio linear/exact: 1.223
  with band dispersion: 1.222
  with image force: 1.254
  with degeneracy: 1.182
  with image force and degeneracy: 1.204
Barrier peak with image force: 0.0643 eV
Depletion width: 1.75 nm
Mean acceptor spacing: 2.15 nm
Thermal energy at 300 K: 25.85 meV
Fermi level below top edge: 111.2 meV
Hole share of top doublet: 0.930
S^2/(3.4 eV), shift forbidden by parity: 0.41 meV
LH shift for 10% larger |b|: 7.18 meV
tests ok
```
